# Surface Impedance of a Maxwellian Plasma in the Extreme Anomalous Skin Limit: a program that tests the result

```python
"""
Surface impedance of a Maxwellian electron half-space with specular reflection.

Result under test: with fields ~ exp(-i omega t) and Z = E(0)/H(0) = R - iX,
    Z -> 4 mu0 omega/(3 sqrt(3) K) * exp(-i pi/3),   hence X = sqrt(3) R,
when |eps| -> 0, where
    v_t = sqrt(2 kB T/m),  K^3 = sqrt(pi) omega omega_p^2/(c^2 v_t),
    eps = (omega + i nu)/(K v_t),  nu = collision rate.
The dimensionless complex depth p is defined by Z = -i omega mu0 p/K,
so R is proportional to Im p and X to Re p.
w is the Faddeeva function (scipy: wofz).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import wofz

ROOT_PI = np.sqrt(np.pi)
ROOT3 = np.sqrt(3.0)
LOG_GRID = np.linspace(-30.0, 30.0, 12001)
LOG_STEP = LOG_GRID[1] - LOG_GRID[0]


def ratio(p):
    """Reactance over resistance from the complex depth."""
    return p.real / p.imag


def fourier_depth(eps, beta2=0.0):
    """Complex depth from the wavenumber integral; beta2 = (omega/(c K))^2."""
    kappa = np.exp(LOG_GRID)
    denominator = kappa**2 - beta2 - 1j * wofz(eps / kappa) / kappa
    return 2 / np.pi * np.sum(kappa / denominator) * LOG_STEP


def slab_depth(eps, width, terms=200000):
    """Same for a slab of scaled width with equal E, opposite H on its faces."""
    kappa = 2 * np.pi * np.arange(1, terms + 1) / width
    total = 0.5 * ROOT_PI * eps
    total += np.sum(1 / (kappa**2 - 1j * wofz(eps / kappa) / kappa))
    total += (width / (2 * np.pi))**2 / (terms + 0.5)
    return 4 / width * total


def real_space_depth(eps, specularity, length=120.0, cells=320, speeds=60):
    """Follow electrons to the wall and back; solve for E with -E'(0) = 1.

    Scaled kinetic equation along a path of speed u:
        u dh/dl = i eps h + exp(-u^2)/sqrt(pi) E,
    and field equation E'' = -(i/sqrt(pi)) * integral of h over velocity.
    E is piecewise linear; specularity 1 = mirror wall, 0 = diffuse wall.
    """
    x = length * np.linspace(0, 1, cells + 1)**2
    d = np.diff(x)
    nodes, weights = np.polynomial.legendre.leggauss(speeds)
    t = (nodes + 1) / 2
    u = 5 * t**2
    du = weights / 2 * 10 * t
    source = np.exp(-u**2) / ROOT_PI / u
    a = -1j * eps * d[None, :] / u[:, None]
    decay = np.exp(-a)
    w_start = d * (1 - decay * (1 + a)) / a**2
    w_end = d * (1 - decay) / a - w_start
    state = np.zeros((speeds, cells + 1), complex)
    current = np.zeros((cells + 1, cells + 1), complex)
    for i in range(cells - 1, -1, -1):
        state *= decay[:, i, None]
        state[:, i + 1] += source * w_start[:, i]
        state[:, i] += source * w_end[:, i]
        current[i] += du @ state
    state *= specularity
    current[0] += du @ state
    for i in range(cells):
        state *= decay[:, i, None]
        state[:, i] += source * w_start[:, i]
        state[:, i + 1] += source * w_end[:, i]
        current[i + 1] += du @ state
    stiffness = np.zeros((cells + 1, cells + 1))
    mass = np.zeros_like(stiffness)
    for i in range(cells):
        block = np.ix_([i, i + 1], [i, i + 1])
        stiffness[block] += np.array([[1, -1], [-1, 1]]) / d[i]
        mass[block] += np.array([[2, 1], [1, 2]]) * d[i] / 6
    matrix = stiffness - 1j / ROOT_PI * mass @ current
    drive = np.zeros(cells, complex)
    drive[0] = 1.0
    return np.linalg.solve(matrix[:-1, :-1], drive)[0]


def si_impedance(omega, nu, omega_p, v_t):
    """Impedance in ohm by direct integration in SI, displacement included."""
    k = 100.0 * np.exp(LOG_GRID)
    zeta = (omega + 1j * nu) / (k * v_t)
    sigma = sc.epsilon_0 * omega_p**2 * ROOT_PI * wofz(zeta) / (k * v_t)
    denominator = k**2 - (omega / sc.c)**2 - 1j * omega * sc.mu_0 * sigma
    integral = np.sum(k / denominator) * LOG_STEP
    return -2j * omega * sc.mu_0 / np.pi * integral


# Conductivity: two-component velocity quadrature against the closed form.
def conductivity_quadrature(s, kappa):
    a = np.linspace(-7, 7, 281)
    u = np.linspace(-7, 7, 14001)
    slope = -2 * a * np.exp(-a**2) / ROOT_PI
    transverse = -np.sum(a * slope) * (a[1] - a[0])
    resonant = np.sum(np.exp(-u**2) / ROOT_PI / (s - kappa * u))
    return 1j * transverse * resonant * (u[1] - u[0])


for s, kappa in [(0.5 + 0.3j, 1.0), (0.2 + 0.4j, 2.5), (2 + 0.5j, 0.7)]:
    closed = ROOT_PI * wofz(s / kappa) / kappa
    assert abs(conductivity_quadrature(s, kappa) / closed - 1) < 1e-8
zeta_small = 0.02 + 0.02j
w_quadrature = conductivity_quadrature(zeta_small, 1.0) / ROOT_PI
w_linear = 1 + 2j * zeta_small / ROOT_PI
assert abs(w_quadrature - w_linear) < 2 * abs(zeta_small)**2

# Bound that allows the limit to be taken under the integral.
radius = np.logspace(-4, 4, 401)[:, None]
angle = np.linspace(0, np.pi / 2, 91)[None, :]
zeta = radius * (np.cos(angle) + 1j * np.sin(angle))
w_values = wofz(zeta)
assert w_values.real.min() > -1e-14 and w_values.imag.min() > -1e-14
lower_bound = np.min((1 + abs(zeta)) * abs(w_values))
assert lower_bound > 0.5

# Limiting integral by adaptive quadrature against the closed value.
re_part = quad(lambda k: (k / (k**3 - 1j)).real, 0, np.inf)[0]
im_part = quad(lambda k: (k / (k**3 - 1j)).imag, 0, np.inf)[0]
p_quadrature = 2 / np.pi * (re_part + 1j * im_part)
p_limit = 4 / (3 * ROOT3) * np.exp(1j * np.pi / 6)
assert abs(p_quadrature - p_limit) < 1e-7
assert abs(ratio(p_quadrature) - ROOT3) < 1e-6

# First-order departure from the limit, for three mixtures of omega and nu.
for phase in (0.0, np.pi / 4, np.pi / 2):
    for size in (0.01, 0.001):
        e = size * np.exp(1j * phase)
        first = 4 / (3 * ROOT_PI) * e * np.exp(-1j * np.pi / 3)
        remainder = abs(fourier_depth(e) / p_limit - 1 - first)
        assert remainder < 3 * size**2 * (1 + np.log(1 / size))

# Local collisional limit: equal reactance and resistance.
ratio_local = ratio(fourier_depth(50j))
assert abs(ratio_local - 1) < 0.01

# Worked example: rough values for a low-frequency inductive argon source.
frequency = 2e6
density = 1e18
temperature_ev = 5.0
pressure_torr = 1e-3
gas_temperature = 300.0
rate_coefficient = 1e-13
thickness = 0.20
omega = 2 * np.pi * frequency
thermal = temperature_ev * sc.e
v_t = np.sqrt(2 * thermal / sc.m_e)
omega_p = np.sqrt(density * sc.e**2 / (sc.epsilon_0 * sc.m_e))
debye = np.sqrt(sc.epsilon_0 * thermal / (density * sc.e**2))
gas_density = pressure_torr * sc.torr / (sc.k * gas_temperature)
nu_gas = gas_density * rate_coefficient
coulomb_log = np.log(12 * np.pi * density * debye**3)
nu_ion = (4 * np.sqrt(2 * np.pi) * density * coulomb_log
          * (sc.e**2 / (4 * np.pi * sc.epsilon_0))**2
          / (3 * np.sqrt(sc.m_e) * thermal**1.5))
nu = nu_gas + nu_ion
K = (ROOT_PI * omega * omega_p**2 / (sc.c**2 * v_t))**(1 / 3)
eps = (omega + 1j * nu) / (K * v_t)

Z_limit = 4 * sc.mu_0 * omega / (3 * ROOT3 * K) * np.exp(-1j * np.pi / 3)
Z_full = si_impedance(omega, nu, omega_p, v_t)
p_full = fourier_depth(eps)
assert abs(-1j * omega * sc.mu_0 * p_full / K / Z_full - 1) < 1e-5
ratio_first = ROOT3 + 8 / (3 * ROOT_PI) * (ROOT3 * omega - nu) / (K * v_t)

# Closed SI result against direct SI integration at a very low frequency.
omega_low = 1e-6 * omega
K_low = K * 1e-2
Z_low = si_impedance(omega_low, 0.0, omega_p, v_t)
R_low = 2 * sc.mu_0 * omega_low / (3 * ROOT3 * K_low)
assert abs(Z_low.real / R_low - 1) < 1e-4
assert abs(-Z_low.imag / Z_low.real - ROOT3) < 1e-3

# Mirror wall in real space against the wavenumber integral.
# Tolerance: piecewise-linear field on a finite grid and finite length.
errors = []
for e in (0.3 + 0.3j, eps):
    p_mirror = real_space_depth(e, 1.0)
    errors.append(abs(p_mirror / fourier_depth(e) - 1))
    assert errors[-1] < 5e-3
p_diffuse = real_space_depth(eps, 0.0)

# Finite slab: a very thick one must reproduce the half-space.
assert abs(slab_depth(eps, K * 50.0) / p_full - 1) < 1e-3
p_slab = slab_depth(eps, K * thickness)

# Displacement current and orbit bending by the rf magnetic field.
beta2 = (omega / (sc.c * K))**2
displacement_change = abs(fourier_depth(eps, beta2) / p_full - 1)
flux = 1e4
H_surface = np.sqrt(2 * flux / Z_full.real)
B_surface = sc.mu_0 * H_surface
bending = sc.e * B_surface / (sc.m_e * K * v_t)
slow_limit = (omega / (K * v_t))**2
safe_flux = flux * (0.1 * slow_limit / bending)**2

print(f"Frequency: {frequency/1e6:.2f} MHz")
print(f"Electron density: {density/1e6:.2e} cm^-3")
print(f"Electron temperature: {temperature_ev:.1f} eV")
print(f"Argon pressure: {pressure_torr*1e3:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Rate coefficient e-Ar (rough): {rate_coefficient*1e6:.1e} cm^3/s")
print(f"Angular frequency omega: {omega:.4e} s^-1")
print(f"Plasma frequency omega_p: {omega_p:.4e} s^-1")
print(f"Thermal speed v_t: {v_t:.4e} m/s")
print(f"Coulomb logarithm: {coulomb_log:.2f}")
print(f"Collision rate with gas: {nu_gas:.3e} s^-1")
print(f"Collision rate with ions: {nu_ion:.3e} s^-1")
print(f"Total collision rate nu: {nu:.3e} s^-1")
print(f"Wavenumber K: {K:.2f} m^-1")
print(f"Length 1/K: {1e3/K:.2f} mm")
print(f"Mean free path v_t/nu: {100*v_t/nu:.1f} cm")
print(f"eps real part: {eps.real:.4f}")
print(f"eps imaginary part: {eps.imag:.4f}")
print(f"Limit p: {p_limit.real:.5f} + {p_limit.imag:.5f} i")
print(f"Limit p by quadrature: {p_quadrature.real:.5f}"
      f" + {p_quadrature.imag:.5f} i")
print(f"Lower bound of (1+|zeta|)|w|: {lower_bound:.4f}")
print(f"R in the limit: {1e3*Z_limit.real:.2f} mOhm")
print(f"X in the limit: {-1e3*Z_limit.imag:.2f} mOhm")
print(f"R from full integral: {1e3*Z_full.real:.2f} mOhm")
print(f"X from full integral: {-1e3*Z_full.imag:.2f} mOhm")
print(f"X/R in the limit, sqrt(3): {ROOT3:.5f}")
print(f"X/R from full integral: {ratio(p_full):.4f}")
print(f"X/R from first-order formula: {ratio_first:.4f}")
print(f"X/R from real-space mirror wall: {ratio(p_mirror):.4f}")
for size in (0.3, 0.1, 0.03, 0.01, 0.001):
    print(f"X/R collisionless, eps = {size}: {ratio(fourier_depth(size)):.5f}")
print(f"X/R in local collisional case, eps = 50i: {ratio_local:.4f}")
print(f"Real-space relative error, eps = 0.3+0.3i: {errors[0]:.1e}")
print(f"Real-space relative error, example: {errors[1]:.1e}")
print(f"Diffuse wall X/R: {ratio(p_diffuse):.4f}")
print(f"Diffuse/specular |Z|: {abs(p_diffuse/p_mirror):.4f}")
print(f"Slab thickness: {100*thickness:.0f} cm")
print(f"Slab X/R: {ratio(p_slab):.4f}")
print(f"Slab/half-space |Z|: {abs(p_slab/p_full):.4f}")
print(f"Displacement current, relative change: {displacement_change:.1e}")
print(f"Debye length: {1e6*debye:.1f} um")
print(f"Sustaining power flux (rough): {flux/1e4:.1f} W/cm^2")
print(f"Surface rf magnetic field at that flux: {1e3*B_surface:.3f} mT")
print(f"Orbit bending omega_c/(K v_t) at that flux: {bending:.3f}")
print(f"Slow-electron bound (omega/(K v_t))^2: {slow_limit:.4f}")
print(f"Flux at one tenth of that bound: {safe_flux*1e2:.2e} uW/cm^2")
print("ALL CHECKS PASSED")
```

It prints:

```
Frequency: 2.00 MHz
Electron density: 1.00e+12 cm^-3
Electron temperature: 5.0 eV
Argon pressure: 1.0 mTorr
Gas temperature: 300 K
Rate coefficient e-Ar (rough): 1.0e-07 cm^3/s
Angular frequency omega: 1.2566e+07 s^-1
Plasma frequency omega_p: 5.6415e+10 s^-1
Thermal speed v_t: 1.3262e+06 m/s
Coulomb logarithm: 12.06
Collision rate with gas: 3.219e+06 s^-1
Collision rate with ions: 3.135e+06 s^-1
Total collision rate nu: 6.354e+06 s^-1
Wavenumber K: 84.10 m^-1
Length 1/K: 11.89 mm
Mean free path v_t/nu: 20.9 cm
eps real part: 0.1127
eps imaginary part: 0.0570
Limit p: 0.66667 + 0.38490 i
Limit p by quadrature: 0.66667 + 0.38490 i
Lower bound of (1+|zeta|)|w|: 0.5642
R in the limit: 72.28 mOhm
X in the limit: 125.19 mOhm
R from full integral: 71.12 mOhm
X from full integral: 139.93 mOhm
X/R in the limit, sqrt(3): 1.73205
X/R from full integral: 1.9675
X/R from first-order formula: 1.9399
X/R from real-space mirror wall: 1.9672
X/R collisionless, eps = 0.3: 2.97784
X/R collisionless, eps = 0.1: 2.04159
X/R collisionless, eps = 0.03: 1.81509
X/R collisionless, eps = 0.01: 1.75872
X/R collisionless, eps = 0.001: 1.73466
X/R in local collisional case, eps = 50i: 1.0000
Real-space relative error, eps = 0.3+0.3i: 1.1e-04
Real-space relative error, example: 1.2e-04
Diffuse wall X/R: 1.9967
Diffuse/specular |Z|: 1.1761
Slab thickness: 20 cm
Slab X/R: 1.9890
Slab/half-space |Z|: 1.0021
Displacement current, relative change: 7.7e-08
Debye length: 16.6 um
Sustaining power flux (rough): 1.0 W/cm^2
Surface rf magnetic field at that flux: 0.666 mT
Orbit bending omega_c/(K v_t) at that flux: 1.051
Slow-electron bound (omega/(K v_t))^2: 0.0127
Flux at one tenth of that bound: 1.46e+00 uW/cm^2
ALL CHECKS PASSED
```
